**Counting cation vacancies in aluminium oxynitride spinel**

The program tests the rule $V=(8-x)/3$, where $x$ is the number of nitride ions on the 32 anion sites of a spinel cell and $V$ is the number of empty sites among its 24 cation sites. It builds the sites from coordinates, asserts their coordination numbers, places the ions at random and removes aluminium ions until the total charge is no longer positive. The resulting counts are asserted to agree with the rule for whole-number $x$ from 0 to 8, and a single cell with $x=5$ is found to be Al23O27N5 with one vacancy. Further assertions cover selected cases with empty anion sites, magnesium and displaced aluminium, the mixing of Al2O3 with AlN, and the geometric factor in the potential drop across a charged sphere. For a rough lattice parameter of 0.795 nm, the output gives a density of 3.71 g/cm³ and a vacancy concentration of 1.99 × 10²¹ cm⁻³. It also shows that one per cent of empty anion sites or of displaced aluminium changes $V$ by more than 0.2 per cell, whereas evenly spread net charge in a grain of 1000 nm radius changes it by about 3 × 10⁻⁶ if the potential drop inside the grain is assumed to be 6 V. This is not an upper limit, since a cold grain out of equilibrium could hold more charge.

## Numerical check

```python
# Result under test: a spinel cell with 32 filled anion sites, x of them N(3-)
# and the rest O(2-), and only Al(3+) on its 24 cation sites, is neutral with
#     V = (8 - x)/3 cation vacancies;  x = 5 gives Al23 O27 N5 and V = 1.
# Extended rule: V = (8 - x + 2w - m)/3 + i, per cell, where
#   w = empty anion sites without trapped electrons, m = Mg(2+) on cation sites,
#   i = Al(3+) in holes that are normally empty.
# Lengths in nm, densities in g/cm3, potentials in V.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad

rng = np.random.default_rng(7)


def vacancy_rule(x, w=0.0, m=0.0, i=0.0):
    return (8 - x + 2 * w - m) / 3 + i


# Spinel sites, coordinates in quarters of the cubic cell edge (period 4)
face_shifts = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])


def with_face_shifts(base):
    points = [(np.array(b) + s) % 4 for b in base for s in face_shifts]
    return np.unique(np.array(points, dtype=float), axis=0)


anions = np.array([p for p in itertools.product(range(4), repeat=3)
                   if sum(p) % 2 == 1], dtype=float)
tetrahedral = with_face_shifts([(0.5, 0.5, 0.5), (3.5, 1.5, 1.5)])
octahedral = with_face_shifts([(2, 2, 2), (1, 3, 0), (3, 0, 1), (0, 1, 3)])


def neighbours(centres, others):
    d = centres[:, None, :] - others[None, :, :]
    d -= 4 * np.round(d / 4)
    return (np.sqrt((d**2).sum(axis=2)) < 1.05).sum(axis=1)


assert np.all(neighbours(tetrahedral, anions) == 4)
assert np.all(neighbours(octahedral, anions) == 6)
assert np.all(neighbours(anions, tetrahedral) == 1)
assert np.all(neighbours(anions, octahedral) == 3)
n_anion = len(anions)
n_cation_sites = len(tetrahedral) + len(octahedral)
assert (n_anion, n_cation_sites) == (32, 24)


def fill_sites(cells, nitrides, empty=0, magnesium=0, interstitial=0):
    """Place ions at random, then remove Al until the net charge is <= 0."""
    anion_charge = np.full(cells * n_anion, -2)
    order = rng.permutation(anion_charge.size)
    anion_charge[order[:nitrides]] = -3
    anion_charge[order[nitrides:nitrides + empty]] = 0
    cation_charge = np.full(cells * n_cation_sites, 3)
    order = rng.permutation(cation_charge.size)
    cation_charge[order[:magnesium]] = 2

    def net_charge():
        return int(anion_charge.sum() + cation_charge.sum()
                   + 3 * interstitial)

    for site in order[magnesium:]:
        if net_charge() <= 0:
            break
        cation_charge[site] = 0
    return {"vacancies": int((cation_charge == 0).sum()),
            "Al": int((cation_charge == 3).sum()) + interstitial,
            "O": int((anion_charge == -2).sum()),
            "N": int((anion_charge == -3).sum()),
            "net": net_charge()}


# Three cells together allow thirds of a vacancy per cell
table = []
for x in range(9):
    block = fill_sites(3, 3 * x)
    assert block["net"] == 0
    assert abs(block["vacancies"] / 3 - vacancy_rule(x)) < 1e-12
    assert abs(block["Al"] / 3 - (64 + x) / 3) < 1e-12
    table.append((x, block["Al"] / 3, block["O"] / 3, block["vacancies"] / 3))
too_much_nitrogen = fill_sites(3, 27)
assert too_much_nitrogen["net"] < 0 and too_much_nitrogen["vacancies"] == 0

# Whole-number single cells
single = {x: fill_sites(1, x) for x in range(9)}
neutral_single = [x for x in single if single[x]["net"] == 0]
assert neutral_single == [2, 5, 8]
assert [x for x in neutral_single if single[x]["vacancies"] == 1] == [5]
cell = single[5]
assert (cell["Al"], cell["O"], cell["N"]) == (23, 27, 5)

# Extended rule, counted on three cells with 15 nitrides
for w3, m3, i3 in [(3, 0, 0), (0, 3, 0), (0, 0, 1), (3, 3, 2)]:
    block = fill_sites(3, 15, w3, m3, i3)
    assert block["net"] == 0
    expected = vacancy_rule(5, w3 / 3, m3 / 3, i3 / 3)
    assert abs(block["vacancies"] / 3 - expected) < 1e-12


# Mixing: three element balances, two unknown amounts (Al2O3 and AlN)
def x_from_fraction(y):
    return 32 * y / (3 - 2 * y)


compounds = np.array([[2, 1], [3, 0], [0, 1]], dtype=float)
for x, n_al, n_o, _ in table:
    atoms = np.array([n_al, n_o, x])
    amounts = np.linalg.lstsq(compounds, atoms, rcond=None)[0]
    assert np.allclose(compounds @ amounts, atoms, atol=1e-10)
    assert np.allclose(amounts, [(32 - x) / 3, x], atol=1e-10)
    fraction = amounts[1] / amounts.sum()
    assert abs(fraction - 3 * x / (32 + 2 * x)) < 1e-10
    assert abs(x_from_fraction(fraction) - x) < 1e-9
    if x == 5:
        alumina, nitride, y5 = amounts[0], amounts[1], fraction

# Worked example: inputs
edge_nm = 0.795                                  # rough lattice parameter
mass = {"Al": 26.982, "O": 15.999, "N": 14.007}  # g/mol
expansion = 7e-6                                 # rough, per K
heating = 1000.0                                 # K
permittivity = 9.0                               # rough, relative
gap_volts = 6.0                                  # rough gap divided by e
grain_nm = 1000.0                                # grain radius

volume_nm3 = edge_nm**3
molar_mass = sum(cell[s] * mass[s] for s in mass)
density = molar_mass / (constants.N_A * volume_nm3 * 1e-21)
vacancy_density = cell["vacancies"] / volume_nm3
filled_change = 100 * mass["Al"] / molar_mass
extra_electrons = 3 * n_cation_sites - (2 * cell["O"] + 3 * cell["N"])
hot_change = 100 * ((1 + expansion * heating)**-3 - 1)

# Neglected effects on the vacancy count at x = 5
base = vacancy_rule(5)
shift_anion = vacancy_rule(5, w=0.01 * n_anion) - base
shift_mg = vacancy_rule(5, m=0.01 * n_cation_sites) - base
shift_interstitial = vacancy_rule(5, i=0.01 * n_cation_sites) - base
shift_mix = vacancy_rule(x_from_fraction(y5 + 0.01)) - base

# Potential drop in a uniformly charged sphere, from the enclosed charge
shape = quad(lambda t: quad(lambda s: s * s, 0, t)[0] / t**2, 0, 1)[0]
assert abs(shape - 1 / 6) < 1e-9
eps = constants.epsilon_0 * permittivity
charge_density = constants.e / (volume_nm3 * 1e-27)
drop_one_charge = charge_density * (grain_nm * 1e-9)**2 / (6 * eps)
charge_limit = gap_volts / drop_one_charge
shift_charge = charge_limit / 3
assert shift_charge < 1e-4

print("SITES PER CELL")
print(f"anion sites: {n_anion}")
print(f"tetrahedral cation sites: {len(tetrahedral)}")
print(f"octahedral cation sites: {len(octahedral)}")
print("COUNTED NEUTRAL FILLINGS, averages per cell")
for x, n_al, n_o, vac in table:
    print(f"x = {x}: Al {n_al:.3f}, O {n_o:.0f}, vacancies {vac:.3f}")
print("x allowing a neutral single cell:", neutral_single)
print(f"x = 9, all cation sites full: net charge "
      f"{too_much_nitrogen['net'] / 3:.0f} e per cell")
print("WORKED EXAMPLE, x = 5")
print(f"formula: Al{cell['Al']} O{cell['O']} N{cell['N']}, "
      f"vacancies {cell['vacancies']}")
print(f"negative charge: {2 * cell['O'] + 3 * cell['N']} e per cell")
print(f"mixture: {alumina:.0f} Al2O3 + {nitride:.0f} AlN")
print(f"AlN mole fraction: {100 * y5:.1f} %")
print(f"lattice parameter (rough input): {edge_nm} nm")
print(f"atomic masses Al, O, N: {mass['Al']}, {mass['O']}, "
      f"{mass['N']} g/mol")
print(f"cell volume: {volume_nm3:.4f} nm^3")
print(f"molar mass of cell contents: {molar_mass:.1f} g/mol")
print(f"density: {density:.2f} g/cm^3")
print(f"vacancy concentration: {vacancy_density:.2f} nm^-3 "
      f"= {vacancy_density * 1e21:.2e} cm^-3")
print(f"share of cation sites empty: "
      f"{100 * cell['vacancies'] / n_cation_sites:.1f} %")
print(f"density change if vacancy filled: {filled_change:+.1f} %")
print(f"surplus electrons if filled by neutral Al: {extra_electrons} per cell")
print("NEGLECTED EFFECTS, change in vacancies per cell")
print(f"1 % of anion sites empty (O missing): {shift_anion:+.3f}")
print(f"Mg on 1 % of cation sites: {shift_mg:+.3f}")
print(f"displaced Al, 1 % of cation site number: {shift_interstitial:+.3f}")
print(f"AlN content higher by 1 percentage point: {shift_mix:+.3f}")
print(f"expansion input (rough): {expansion:.0e} per K over {heating:.0f} K")
print(f"density change on heating: {hot_change:+.1f} %")
print(f"grain radius: {grain_nm:.0f} nm; relative permittivity (rough): "
      f"{permittivity:.0f}")
print(f"potential drop for 1 e per cell: {drop_one_charge:.2e} V")
print(f"assumed drop (rough gap scale): {gap_volts:.0f} V")
print(f"excess charge at that drop: {charge_limit:.1e} e per cell")
print(f"size of vacancy error at that drop: {shift_charge:.1e} per cell")
print("ALL CHECKS PASSED")
```

Running it gives:

```
SITES PER CELL
anion sites: 32
tetrahedral cation sites: 8
octahedral cation sites: 16
COUNTED NEUTRAL FILLINGS, averages per cell
x = 0: Al 21.333, O 32, vacancies 2.667
x = 1: Al 21.667, O 31, vacancies 2.333
x = 2: Al 22.000, O 30, vacancies 2.000
x = 3: Al 22.333, O 29, vacancies 1.667
x = 4: Al 22.667, O 28, vacancies 1.333
x = 5: Al 23.000, O 27, vacancies 1.000
x = 6: Al 23.333, O 26, vacancies 0.667
x = 7: Al 23.667, O 25, vacancies 0.333
x = 8: Al 24.000, O 24, vacancies 0.000
x allowing a neutral single cell: [2, 5, 8]
x = 9, all cation sites full: net charge -1 e per cell
WORKED EXAMPLE, x = 5
formula: Al23 O27 N5, vacancies 1
negative charge: 69 e per cell
mixture: 9 Al2O3 + 5 AlN
AlN mole fraction: 35.7 %
lattice parameter (rough input): 0.795 nm
atomic masses Al, O, N: 26.982, 15.999, 14.007 g/mol
cell volume: 0.5025 nm^3
molar mass of cell contents: 1122.6 g/mol
density: 3.71 g/cm^3
vacancy concentration: 1.99 nm^-3 = 1.99e+21 cm^-3
share of cation sites empty: 4.2 %
density change if vacancy filled: +2.4 %
surplus electrons if filled by neutral Al: 3 per cell
NEGLECTED EFFECTS, change in vacancies per cell
1 % of anion sites empty (O missing): +0.213
Mg on 1 % of cation sites: -0.080
displaced Al, 1 % of cation site number: +0.240
AlN content higher by 1 percentage point: -0.062
expansion input (rough): 7e-06 per K over 1000 K
density change on heating: -2.1 %
grain radius: 1000 nm; relative permittivity (rough): 9
potential drop for 1 e per cell: 6.67e+05 V
assumed drop (rough gap scale): 6 V
excess charge at that drop: 9.0e-06 e per cell
size of vacancy error at that drop: 3.0e-06 per cell
ALL CHECKS PASSED
```
